# Why a hard wall gives a quantum channel a minimum thickness: test program

```python
# Result under test: a channel (thickness L, depth V0, mass m_w) between equal
# flat barriers binds a subband for every L > 0; between a hard wall and one
# barrier it binds only for L > L_min = pi/(2 k0), k0 = sqrt(2 m_w V0)/hbar,
# whatever the barrier mass m_b. Masses are in free-electron masses, lengths
# in nm, energies in eV. psi and psi'/m are continuous at each interface.
# "other" describes the second side: None = hard wall, or (mass, height),
# the height being counted from the channel band edge.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import bisect, brentq
from scipy.integrate import quad

HB = sc.hbar**2 / (sc.m_e * sc.e) * 1e18      # hbar^2/m_e in eV nm^2
KT = sc.k * 300 / sc.e                        # thermal energy at 300 K, eV

# Rough typical values: InGaAs channel, InAlAs barrier, gate oxide
M_W, M_B, V0 = 0.042, 0.075, 0.5
OXIDE = (0.3, 2.3)
ALPHA = 1.2                                   # nonparabolicity, 1/eV
LAYER = 0.29                                  # metal-arsenic double layer, nm
SHEET = 1e12                                  # electrons per cm^2
FIELD = 0.1                                   # MV/cm


# ---------- side one: Hamiltonian on a grid, energies from barrier edge ------
def structure(L, m_b=M_B, other=None, m_w=M_W, k_par=0.0):
    """Grid nodes, and mass and potential of each cell."""
    first, growth, reach, cells = 0.01, 0.01, 1e4, 150
    n = int(np.ceil(np.log(1 + reach * growth / first) / growth))
    tail = first / growth * np.expm1(growth * np.arange(n + 1))
    x = np.concatenate([np.linspace(0, L, cells + 1), L + tail[1:]])
    mass = np.concatenate([np.full(cells, m_w), np.full(n, m_b)])
    pot = np.concatenate([np.full(cells, -V0), np.zeros(n)])
    if other is not None:
        x = np.concatenate([-tail[:0:-1], x])
        mass = np.concatenate([np.full(n, other[0]), mass])
        pot = np.concatenate([np.full(n, other[1] - V0), pot])
    pot = pot + HB * k_par**2 / 2 * (1 / mass - 1 / m_b)
    return x, mass, pot


def grid_level(x, mass, pot, index=0, free_right=False):
    """Eigenvalue of the grid Hamiltonian; psi = 0 at ends unless free."""
    h = np.diff(x)
    link = HB / (2 * mass * h)
    diag, weight = np.zeros(len(x)), np.zeros(len(x))
    for part in (slice(None, -1), slice(1, None)):
        diag[part] += link + pot * h / 2
        weight[part] += h / 2
    end = len(x) if free_right else len(x) - 1
    d = diag[1:end] / weight[1:end]
    o = -link[1:end - 1] / np.sqrt(weight[1:end - 1] * weight[2:end])
    return eigh_tridiagonal(d, o, eigvals_only=True, select='i',
                            select_range=(index, index))[0]


def grid_threshold(**options):
    """Thickness at which the lowest grid level crosses the barrier edge."""
    return bisect(lambda L: grid_level(*structure(L, **options)),
                  0.3, 8.0, xtol=1e-5)


def trial_q(x, mass, pot, psi):
    """Energy integral of a trial wave, counted from the barrier edge."""
    h = np.diff(x)
    return np.sum(HB / (2 * mass) * np.diff(psi)**2 / h
                  + pot * h * (psi[1:]**2 + psi[:-1]**2) / 2)


# ---------- side two: phase condition and closed formulas --------------------
def wall_phase(E, k, m_w, side):
    if side is None:
        return np.pi / 2
    kappa = np.sqrt(2 * side[0] * max(side[1] - E, 0.0) / HB)
    return np.arctan(kappa * m_w / (k * side[0]))


def binding(L, m_b=M_B, other=None, alpha=0.0):
    """V0 - E of the lowest level, or None if nothing is bound."""
    def mismatch(E):
        m_w = M_W * (1 + alpha * E)
        k = np.sqrt(2 * m_w * E / HB)
        return (k * L - wall_phase(E, k, m_w, (m_b, V0))
                - wall_phase(E, k, m_w, other))
    if mismatch(V0) <= 0:
        return None
    return V0 - brentq(mismatch, 1e-12, V0, xtol=1e-14)


def minimum_thickness(other=None, alpha=0.0, depth=V0):
    m_w = M_W * (1 + alpha * depth)
    k = np.sqrt(2 * m_w * depth / HB)
    if other is None:
        return np.pi / (2 * k)
    return np.arctan(np.sqrt(m_w * (other[1] - depth)
                             / (other[0] * depth))) / k


k0 = np.sqrt(2 * M_W * V0 / HB)
L_min = minimum_thickness()

# Hard-wall threshold: same for light and heavy barriers
masses = (0.02, M_B, 0.3)
grid_minima = [grid_threshold(m_b=m) for m in masses]
for value in grid_minima:
    assert abs(value / L_min - 1) < 1e-3      # grid ends at a finite distance

# Equal barriers: bound even when far thinner than L_min, for each mass
for m in masses:
    for L in (0.1, 0.5, 1.5):
        from_grid = -grid_level(*structure(L, m_b=m, other=(m, V0)))
        assert from_grid > 0
        assert abs(from_grid / binding(L, m, (m, V0)) - 1) < 5e-3
thin = 0.1
thin_grid = -grid_level(*structure(thin, other=(M_B, V0)))
thin_law = V0 * M_B / M_W * (k0 * thin / 2)**2
assert abs(thin_grid / thin_law - 1) < 0.02

# Hard-wall levels, and their identity with odd levels of the doubled well
for m in masses:
    half = -grid_level(*structure(3.0, m_b=m))
    odd = -grid_level(*structure(6.0, m_b=m, other=(m, V0)), index=1)
    assert abs(half / binding(3.0, m) - 1) < 2e-3
    assert abs(odd / half - 1) < 2e-3
assert grid_level(*structure(1.5)) > 0 and binding(1.5) is None

# Least kinetic energy in a channel with one hard and one free end
x = np.linspace(0, 1.5, 301)
least = grid_level(x, np.full(300, M_W), np.zeros(300), free_right=True)
least_law = HB * (np.pi / (2 * 1.5))**2 / (2 * M_W)
assert abs(least / least_law - 1) < 1e-4

# Trial waves with long tails: energy integrals and their sign
decay, W = 0.1, 0.5
x, mass, pot = structure(W, other=(M_B, V0))
outside = np.maximum(np.maximum(-x, x - W), 0)
q_sym = trial_q(x, mass, pot, np.exp(-decay * outside))
assert abs(q_sym / (HB * decay / (2 * M_B) - V0 * W) - 1) < 2e-3
L = 1.1 * L_min
x, mass, pot = structure(L)
psi = np.where(x < L, np.sin(np.pi * x / (2 * L)),
               np.exp(-decay * np.maximum(x - L, 0)))
q_wall = trial_q(x, mass, pot, psi)
q_law = ((HB * (np.pi / (2 * L))**2 / (2 * M_W) - V0) * L / 2
         + HB * decay / (4 * M_B))
assert abs(q_wall / q_law - 1) < 5e-3
assert q_sym < 0 and q_wall < 0

# Just above threshold the binding is quadratic and proportional to m_b
errors = []
for excess in (0.01, 0.005):
    law = V0 * M_B / M_W * excess**2
    errors.append(abs(-grid_level(*structure(L_min + excess / k0)) / law - 1))
assert errors[1] < 0.03 and errors[1] < 0.65 * errors[0]

# Higher finite barrier instead of the hard wall: only its own mass matters
L_oxide = minimum_thickness(OXIDE)
for m in masses:
    assert abs(grid_threshold(m_b=m, other=OXIDE) / L_oxide - 1) < 2e-3
light_oxide = (0.15, OXIDE[1])
L_light = minimum_thickness(light_oxide)
assert abs(grid_threshold(other=light_oxide) / L_light - 1) < 2e-3
assert L_light > 1.1 * L_oxide

# Nonparabolic channel: mass taken at the level's own energy
L_np = minimum_thickness(alpha=ALPHA)
L_both = minimum_thickness(OXIDE, ALPHA)
m_top = M_W * (1 + ALPHA * V0)
assert abs(grid_threshold(m_w=m_top) / L_np - 1) < 1e-3
assert abs(grid_threshold(m_w=m_top, other=OXIDE) / L_both - 1) < 2e-3
b_np = binding(3.0, alpha=ALPHA)
b_both = binding(3.0, other=OXIDE, alpha=ALPHA)
for b, side in ((b_np, None), (b_both, OXIDE)):
    m_level = M_W * (1 + ALPHA * (V0 - b))
    again = -grid_level(*structure(3.0, m_w=m_level, other=side))
    assert abs(again / b - 1) < 2e-3

# In-plane motion at the Fermi wavevector (two spins, one valley)
k_fermi = np.sqrt(2 * np.pi * SHEET * 1e-14)
e_fermi = HB * k_fermi**2 / (2 * M_W)
depth_k = V0 - e_fermi * (1 - M_W / M_B)
L_k = minimum_thickness(depth=depth_k)
assert abs(grid_threshold(k_par=k_fermi) / L_k - 1) < 1e-3

# Tunnelling out through a barrier tilted downwards by the field
b3 = binding(3.0)
slope = FIELD * 0.1                           # eV per nm
exponent = 4 * np.sqrt(2 * M_B / HB) * b3**1.5 / (3 * slope)
by_sum = 2 * quad(lambda s: np.sqrt(2 * M_B * max(b3 - slope * s, 0) / HB),
                  0, b3 / slope)[0]
assert abs(by_sum / exponent - 1) < 1e-5

# Thickness for a binding of kT
L_kt = [brentq(lambda t: binding(t, m) - KT, L_min * 1.0001, 5.0)
        for m in masses]
for m, t in zip(masses, L_kt):
    assert abs(-grid_level(*structure(t, m_b=m)) / KT - 1) < 5e-3

print(f"hbar^2/m_e = {HB:.5f} eV nm^2")
print(f"channel mass = {M_W} m_e, barrier mass = {M_B} m_e")
print(f"barrier height V0 = {V0} eV")
print(f"k0 = {k0:.4f} 1/nm")
print(f"L_min, hard wall, formula = {L_min:.3f} nm")
for m, value in zip(masses, grid_minima):
    print(f"L_min from grid, barrier mass {m} m_e = {value:.3f} nm")
print(f"least kinetic energy, hard wall, 1.5 nm = {least_law:.3f} eV")
print(f"least kinetic energy, hard wall, 3 nm = {least_law / 4:.3f} eV")
for L in (0.1, 1.5, 3.0):
    b = binding(L, other=(M_B, V0))
    print(f"binding, equal barriers, {L} nm = {1e3 * b:.2f} meV")
print(f"thin-well estimate at 0.1 nm = {1e3 * thin_law:.2f} meV")
print("hard wall, 1.5 nm: bound level found =", binding(1.5) is not None)
for m in masses:
    print(f"binding, hard wall, 3 nm, barrier mass {m} m_e"
          f" = {1e3 * binding(3.0, m):.1f} meV")
print(f"level energy, hard wall, 3 nm = {V0 - b3:.4f} eV")
print(f"tail length 1/kappa, hard wall, 3 nm"
      f" = {1 / np.sqrt(2 * M_B * b3 / HB):.2f} nm")
print(f"kT at 300 K = {1e3 * KT:.2f} meV")
for m, t in zip(masses, L_kt):
    print(f"thickness for binding kT, barrier mass {m} m_e = {t:.2f} nm")
print(f"oxide mass = {OXIDE[0]} m_e, oxide height = {OXIDE[1]} eV")
print(f"L_min with finite oxide = {L_oxide:.3f} nm")
print(f"L_min with oxide mass {light_oxide[0]} m_e = {L_light:.3f} nm")
print(f"nonparabolicity = {ALPHA} 1/eV")
print(f"channel mass at energy V0 = {m_top:.4f} m_e")
print(f"L_min, hard wall, nonparabolic = {L_np:.3f} nm")
print(f"L_min, finite oxide and nonparabolic = {L_both:.3f} nm")
print(f"binding at 3 nm, hard wall, nonparabolic = {1e3 * b_np:.1f} meV")
print(f"binding at 3 nm, oxide and nonparabolic = {1e3 * b_both:.1f} meV")
print(f"sheet density = {SHEET:.0e} 1/cm^2")
print(f"Fermi wavevector = {k_fermi:.4f} 1/nm")
print(f"in-plane energy there, channel mass = {1e3 * e_fermi:.1f} meV")
print(f"effective barrier height there = {depth_k:.4f} eV")
print(f"L_min there, hard wall = {L_k:.3f} nm")
print(f"field = {FIELD} MV/cm")
print(f"potential drop across 3 nm = {1e3 * slope * 3:.1f} meV")
print(f"tunnelling exponent at 3 nm, hard wall = {exponent:.2f}")
print(f"tunnelling factor = {np.exp(-exponent):.2e}")
print(f"metal-arsenic double layer = {LAYER} nm")
print(f"L_min, hard wall, in double layers = {L_min / LAYER:.1f}")
print("tests ok")
```

Running it gives:

```
hbar^2/m_e = 0.07620 eV nm^2
channel mass = 0.042 m_e, barrier mass = 0.075 m_e
barrier height V0 = 0.5 eV
k0 = 0.7424 1/nm
L_min, hard wall, formula = 2.116 nm
L_min from grid, barrier mass 0.02 m_e = 2.116 nm
L_min from grid, barrier mass 0.075 m_e = 2.116 nm
L_min from grid, barrier mass 0.3 m_e = 2.116 nm
least kinetic energy, hard wall, 1.5 nm = 0.995 eV
least kinetic energy, hard wall, 3 nm = 0.249 eV
binding, equal barriers, 0.1 nm = 1.23 meV
binding, equal barriers, 1.5 nm = 154.06 meV
binding, equal barriers, 3.0 nm = 290.11 meV
thin-well estimate at 0.1 nm = 1.23 meV
hard wall, 1.5 nm: bound level found = False
binding, hard wall, 3 nm, barrier mass 0.02 m_e = 64.4 meV
binding, hard wall, 3 nm, barrier mass 0.075 m_e = 114.0 meV
binding, hard wall, 3 nm, barrier mass 0.3 m_e = 163.8 meV
level energy, hard wall, 3 nm = 0.3860 eV
tail length 1/kappa, hard wall, 3 nm = 2.11 nm
kT at 300 K = 25.85 meV
thickness for binding kT, barrier mass 0.02 m_e = 2.62 nm
thickness for binding kT, barrier mass 0.075 m_e = 2.41 nm
thickness for binding kT, barrier mass 0.3 m_e = 2.29 nm
oxide mass = 0.3 m_e, oxide height = 2.3 eV
L_min with finite oxide = 0.832 nm
L_min with oxide mass 0.15 m_e = 1.061 nm
nonparabolicity = 1.2 1/eV
channel mass at energy V0 = 0.0672 m_e
L_min, hard wall, nonparabolic = 1.673 nm
L_min, finite oxide and nonparabolic = 0.779 nm
binding at 3 nm, hard wall, nonparabolic = 170.3 meV
binding at 3 nm, oxide and nonparabolic = 278.5 meV
sheet density = 1e+12 1/cm^2
Fermi wavevector = 0.2507 1/nm
in-plane energy there, channel mass = 57.0 meV
effective barrier height there = 0.4749 eV
L_min there, hard wall = 2.171 nm
field = 0.1 MV/cm
potential drop across 3 nm = 30.0 meV
tunnelling exponent at 3 nm, hard wall = 7.20
tunnelling factor = 7.48e-04
metal-arsenic double layer = 0.29 nm
L_min, hard wall, in double layers = 7.3
tests ok
```
